# Why protonated indicator dye undercounts photogenerated acid, and how to correct it: verification in Python

```python
"""
Result under test: with total acid A = 1 mmol/L, total dye D = 2 mmol/L and
protonated-dye dissociation constant K = [H][B]/[HB] = 0.5 mmol/L, the
protonated dye x = [HB] is smaller than the acid A by 28 percent of A.
  H  : acid not bound to dye     B : neutral dye     HB : protonated dye
  x  = (S - sqrt(S^2 - 4 A D))/2,  S = A + D + K
All concentrations are in mmol/L unless a name says otherwise.
The formula is compared with binding kinetics run to rest and with a
numerical minimum of the ideal-solution free energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def bound_formula(acid, dye, k_diss):
    total = acid + dye + k_diss
    return (total - np.sqrt(total**2 - 4 * acid * dye)) / 2


def bound_kinetics(acid, dye, k_diss):
    """Integrate H + B <-> HB from unbound dye; unit binding rate constant."""
    def rate(t, y):
        h, b, hb = y
        net = h * b - k_diss * hb
        return [-net, -net, net]
    run = solve_ivp(rate, (0, 200), [acid, dye, 0.0], method="LSODA",
                    rtol=1e-10, atol=1e-13)
    assert run.success
    return run.y[2, -1]


def bound_free_energy(acid, dye, k_diss):
    """Minimize the ideal-solution free energy (in units of RT)."""
    def energy(x):
        parts = np.array([acid - x, dye - x, x])
        return np.sum(parts * (np.log(parts) - 1)) + x * np.log(k_diss)
    top = min(acid, dye)
    best = minimize_scalar(energy, bounds=(1e-9 * top, top * (1 - 1e-9)),
                           method="bounded", options={"xatol": 1e-10})
    return best.x


def acid_from_reading(x, dye, k_diss):
    return x + k_diss * x / (dye - x)


def bound_with_pairing(acid, dye, k_diss, k_acid):
    """Acid HX also dissociates incompletely; one anion X per acid."""
    def balance(h):
        return h + acid * h / (k_acid + h) + dye * h / (k_diss + h) - acid
    h = brentq(balance, 0, acid, xtol=1e-14)
    return dye * h / (k_diss + h)


acid, dye, k_diss = 1.0, 2.0, 0.5

# Equilibrium formula against two independent computations
cases = [(acid, dye, k_diss), (3.0, 2.0, 0.1), (0.2, 5.0, 4.0), (2.0, 2.0, 0.05)]
for case in cases:
    predicted = bound_formula(*case)
    assert abs(bound_kinetics(*case) - predicted) < 1e-7
    # a flat minimum limits the position to about the root of machine precision
    assert abs(bound_free_energy(*case) - predicted) < 1e-5
    roots = np.sort(np.roots([1, -sum(case), case[0] * case[1]]).real)
    assert roots[0] < min(case[:2]) and roots[1] > max(case[:2])

x = bound_formula(acid, dye, k_diss)
x_kin = bound_kinetics(acid, dye, k_diss)
x_min = bound_free_energy(acid, dye, k_diss)
larger_root = acid + dye + k_diss - x
missing = 1 - x / acid
assert round(100 * (1 - x_kin / acid)) == 28

# Missing fraction: growth with acid and its low-acid limit
acid_list = [0.0001, 0.5, 1.0, 2.0]
missing_list = [1 - bound_kinetics(a, dye, k_diss) / a for a in acid_list]
assert np.all(np.diff(missing_list) > 0)
low_limit = k_diss / (k_diss + dye)
assert abs(missing_list[0] - low_limit) < 1e-4
assert abs(k_diss / (k_diss + dye - x) - (1 - x_kin / acid)) < 1e-7

# Recovery of the acid from the reading, and its slope
recovered = acid_from_reading(x_kin, dye, k_diss)
assert abs(recovered - acid) < 1e-6
slope = 1 + k_diss * dye / (dye - x)**2
step = 1e-3
x_up = bound_kinetics(acid + step, dye, k_diss)
x_down = bound_kinetics(acid - step, dye, k_diss)
assert abs(2 * step / (x_up - x_down) - slope) < 1e-4
error_gain = slope * x / acid

# Dye needed to bind a chosen fraction
target = 0.95
dye_needed = target * acid + k_diss * target / (1 - target)
assert abs(bound_kinetics(acid, dye_needed, k_diss) / acid - target) < 1e-6

# Optical reading
absorptivity = 5e4      # L/(mol cm), rough
path_cm = 0.01          # 0.1 mm cell
absorbance = absorptivity * x * 1e-3 * path_cm

# Neglected effects, one at a time
k_acid = 2.5            # mmol/L, rough
assert abs(bound_with_pairing(acid, dye, k_diss, 1e9) - x_kin) < 1e-6
miss_pairing = 1 - bound_with_pairing(acid, dye, k_diss, k_acid) / acid

base = 0.02             # mmol/L of strong base
miss_base = 1 - bound_formula(acid - base, dye, k_diss) / acid

temp, warming, enthalpy = 298.15, 5.0, 20e3    # K, K, J/mol
k_warm = k_diss * np.exp(enthalpy / const.R * (1 / temp - 1 / (temp + warming)))
miss_warm = 1 - bound_formula(acid, dye, k_warm) / acid

permittivity = 36.0     # relative, acetonitrile, rough
ionic_strength = acid   # mmol/L equals mol/m^3; singly charged ions
thermal = permittivity * const.epsilon_0 * const.k * temp
kappa = np.sqrt(2 * const.e**2 * const.N_A * ionic_strength / thermal)
bjerrum = const.e**2 / (4 * np.pi * thermal)
size_h, size_hb = 0.5e-9, 0.8e-9               # m, closest approach, rough


def log_gamma(size):
    return -bjerrum * kappa / (2 * (1 + kappa * size))


gamma_h, gamma_hb = np.exp(log_gamma(size_h)), np.exp(log_gamma(size_hb))
k_active = k_diss * gamma_hb / gamma_h
miss_active = 1 - bound_formula(acid, dye, k_active) / acid

leak = 0.01             # neutral-dye absorptivity relative to protonated dye
miss_leak = 1 - (x + leak * (dye - x)) / acid

shifts = {"pairing": miss_pairing, "base": miss_base, "warm": miss_warm,
          "active": miss_active, "leak": miss_leak}
largest = max(shifts, key=lambda name: abs(shifts[name] - missing))
assert largest == "pairing"

print(f"Total acid: {acid:.3f} mmol/L")
print(f"Total dye: {dye:.3f} mmol/L")
print(f"Dissociation constant: {k_diss:.3f} mmol/L")
print(f"Sum S = A + D + K: {acid + dye + k_diss:.3f} mmol/L")
print(f"Protonated dye, formula: {x:.5f} mmol/L")
print(f"Protonated dye, kinetics: {x_kin:.5f} mmol/L")
print(f"Protonated dye, free-energy minimum: {x_min:.5f} mmol/L")
print(f"Rejected larger root: {larger_root:.5f} mmol/L")
print(f"Acid not on dye: {acid - x:.5f} mmol/L")
print(f"Free neutral dye: {dye - x:.5f} mmol/L")
print(f"Mass-action check [H][B]/[HB]: {(acid-x)*(dye-x)/x:.5f} mmol/L")
print(f"Underestimate relative to true acid: {100*missing:.2f} %")
print(f"Same gap relative to the reading: {100*(acid/x-1):.2f} %")
print(f"Low-acid limit (also: 2 mmol/L free dye): {100*low_limit:.2f} %")
for a, m in zip(acid_list, missing_list):
    print(f"Underestimate at acid {a:.4f} mmol/L: {100*m:.2f} %")
print(f"Acid recovered from kinetic reading: {recovered:.5f} mmol/L")
print(f"Slope dA/dx: {slope:.4f} (no unit)")
print(f"Acid error per 1 % reading error: {error_gain:.3f} %")
print(f"Dye needed to bind {100*target:.0f} % of acid: {dye_needed:.2f} mmol/L")
print(f"Ratio of needed dye to dye used: {dye_needed/dye:.2f} (no unit)")
print(f"Molar absorptivity, rough: {absorptivity:.0f} L/(mol cm)")
print(f"Optical path: {10*path_cm:.2f} mm")
print(f"Absorbance of protonated dye: {absorbance:.3f} (no unit)")
print("Neglected effects, one at a time:")
print(f"Acid dissociation constant, rough: {k_acid:.2f} mmol/L")
print(f"Underestimate, incomplete acid dissociation: {100*miss_pairing:.2f} %")
print(f"Strong-base impurity: {base:.3f} mmol/L")
print(f"Underestimate with base impurity: {100*miss_base:.2f} %")
print(f"Warming: {warming:.1f} K; enthalpy, rough: {enthalpy/1e3:.0f} kJ/mol")
print(f"K after warming: {k_warm:.4f} mmol/L")
print(f"Underestimate after warming: {100*miss_warm:.2f} %")
print(f"Relative permittivity, rough: {permittivity:.0f}; T: {temp:.2f} K")
print(f"Ion sizes H, HB, rough: {size_h*1e9:.1f}, {size_hb*1e9:.1f} nm")
print(f"Debye length: {1e9/kappa:.2f} nm")
print(f"Activity coefficients H, HB: {gamma_h:.4f}, {gamma_hb:.4f}")
print(f"K with activity correction: {k_active:.4f} mmol/L")
print(f"Underestimate with activity correction: {100*miss_active:.2f} %")
print(f"Relative absorptivity of neutral dye: {100*leak:.1f} %")
print(f"Underestimate with neutral-dye absorption: {100*miss_leak:.2f} %")
print("success")
```

Printed output:

```
Total acid: 1.000 mmol/L
Total dye: 2.000 mmol/L
Dissociation constant: 0.500 mmol/L
Sum S = A + D + K: 3.500 mmol/L
Protonated dye, formula: 0.71922 mmol/L
Protonated dye, kinetics: 0.71922 mmol/L
Protonated dye, free-energy minimum: 0.71922 mmol/L
Rejected larger root: 2.78078 mmol/L
Acid not on dye: 0.28078 mmol/L
Free neutral dye: 1.28078 mmol/L
Mass-action check [H][B]/[HB]: 0.50000 mmol/L
Underestimate relative to true acid: 28.08 %
Same gap relative to the reading: 39.04 %
Low-acid limit (also: 2 mmol/L free dye): 20.00 %
Underestimate at acid 0.0001 mmol/L: 20.00 %
Underestimate at acid 0.5000 mmol/L: 23.61 %
Underestimate at acid 1.0000 mmol/L: 28.08 %
Underestimate at acid 2.0000 mmol/L: 39.04 %
Acid recovered from kinetic reading: 1.00000 mmol/L
Slope dA/dx: 1.6096 (no unit)
Acid error per 1 % reading error: 1.158 %
Dye needed to bind 95 % of acid: 10.45 mmol/L
Ratio of needed dye to dye used: 5.22 (no unit)
Molar absorptivity, rough: 50000 L/(mol cm)
Optical path: 0.10 mm
Absorbance of protonated dye: 0.360 (no unit)
Neglected effects, one at a time:
Acid dissociation constant, rough: 2.50 mmol/L
Underestimate, incomplete acid dissociation: 33.77 %
Strong-base impurity: 0.020 mmol/L
Underestimate with base impurity: 29.32 %
Warming: 5.0 K; enthalpy, rough: 20 kJ/mol
K after warming: 0.5712 mmol/L
Underestimate after warming: 30.45 %
Relative permittivity, rough: 36; T: 298.15 K
Ion sizes H, HB, rough: 0.5, 0.8 nm
Debye length: 6.51 nm
Activity coefficients H, HB: 0.8950, 0.8990
K with activity correction: 0.5023 mmol/L
Underestimate with activity correction: 28.16 %
Relative absorptivity of neutral dye: 1.0 %
Underestimate with neutral-dye absorption: 26.80 %
success
```
